# Shubnikov-de Haas Frequency of a Spin-Degenerate Two-Dimensional Electron Gas

## Problem

A two-dimensional electron gas contains $10^{13}$ electrons per square centimetre, counting both spins. All of them are in one subband, and a magnetic field $B$ is applied normal to the plane. The longitudinal resistance oscillates as $B$ is swept at low temperature.

(a) Derive the fundamental frequency $F$ of the oscillations in the variable $1/B$, and evaluate it in tesla.

(b) For a GaN channel with effective mass $m^*=0.22\,m_e$, find the Fermi energy, the Landau-level spacing and the number of filled levels at 10 T. At which fields do the maxima of the density of states lie?

(c) How do spin splitting, disorder and temperature affect the fundamental?

(d) What must hold for one subband to contain all the electrons, and how does $F$ change if this fails?

Take $e>0$, so that the electron charge is $-e$. The density stays fixed during the sweep, many Landau levels are filled, and spin splitting is neglected until part (c).

## Solution

### (a) From the level degeneracy to the frequency

**States in one Landau level.** Choose the vector potential $\mathbf A=(0,Bx)$. The Hamiltonian is

$$H=\frac{p_x^2}{2m^*}+\frac{(p_y+eBx)^2}{2m^*}.$$

It does not contain $y$, so the wavefunction can be written $e^{iky}\varphi(x)$, and $p_y$ becomes $\hbar k$. The second term is then

$$\frac{(\hbar k+eBx)^2}{2m^*}=\frac{m^*\omega_c^2}{2}(x-x_k)^2,\qquad \omega_c=\frac{eB}{m^*},\quad x_k=-\frac{\hbar k}{eB}.$$

This is a harmonic oscillator centred at $x_k$, with energies

$$E_j=\hbar\omega_c\left(j+\tfrac12\right),\qquad j=0,1,2,\ldots$$

The energy does not depend on $k$. To count the states in a level, take a sample of sides $L_x$ and $L_y$. Periodicity along $y$ spaces the allowed $k$ by $2\pi/L_y$. The centre must lie inside the sample, so $k$ covers a range $eBL_x/\hbar$. The number of states per spin is therefore

$$\frac{eBL_x/\hbar}{2\pi/L_y}=\frac{eB}{h}L_xL_y,$$

which is one state per flux quantum $h/e$. The mass has dropped out. Different masses along $x$ and $y$ would change the level spacing but not the range or spacing of $k$, and hence not this count.

The count was also tested by diagonalizing a square lattice of $24\times24$ sites closed into a torus. With 3 flux quanta through it, 3, 6 and 9 states lie below the first three gaps; with 5 flux quanta, 5, 10 and 15 do.

**Number of filled levels.** With two spins, a level holds $2eB/h$ electrons per unit area. The density thus fills

$$\nu=\frac{n}{2eB/h}=\frac{hn}{2eB}$$

spin-degenerate levels. Here $\nu$ counts a spin pair as one level; the filling factor that counts each spin separately is $2\nu$.

**Why the oscillation repeats when $\nu$ changes by one.** Take the oscillating part of the resistance to follow the density of states at the chemical potential $\mu$, which sets how many states are available for scattering. Smooth field-dependent prefactors alter the envelope, not the period.

Let $u=\mu/(\hbar\omega_c)$, and let $C(u-j-\frac12)$ be the filled fraction of level $j$, including broadening by disorder and temperature. $C$ rises from 0, far below the level, to 1, far above it. Then

$$\nu(u)=\sum_{j=0}^{\infty}C\!\left(u-j-\tfrac12\right).$$

Raise $u$ by one and separate the term $j=0$. In the remaining terms, replace $j$ by $j+1$:

$$\nu(u+1)=C\!\left(u+\tfrac12\right)+\sum_{j=0}^{\infty}C\!\left(u-j-\tfrac12\right)=1+\nu(u).$$

The last step uses $C(u+\frac12)=1$, because the lowest level is full when many levels lie below $\mu$. The relative density of states is $g=d\nu/du$. Differentiating the result gives $g(u+1)=g(u)$. Thus $g$ returns to its value each time $\nu$ grows by one. This treats the shape of $C$ as constant over one period. For the Gaussian levels used below, the slow change of their width with field mainly changes the amplitude.

Since $\nu$ is proportional to $1/B$ at fixed density, one period satisfies

$$\frac{hn}{2e}\,\Delta\!\left(\frac1B\right)=1,$$

and the frequency, the inverse of the period, is

$$\boxed{F=\frac{hn}{2e}}$$

**Numbers.** One square metre is $10^4$ square centimetres, so $n=10^{13}\ \mathrm{cm^{-2}}=10^{17}\ \mathrm{m^{-2}}$. With $h/(2e)=2.06783\times10^{-15}$ Wb,

$$F=2.06783\times10^{-15}\ \mathrm{Wb}\times10^{17}\ \mathrm{m^{-2}}=206.78\ \mathrm{T}\approx 207\ \mathrm{T},$$

because $1\ \mathrm{Wb/m^2}=1$ T. The period is $1/F=0.004836\ \mathrm{T^{-1}}$.

The unit is tesla because the variable is inverse tesla; no field of 207 T has to be applied. Leaving out the spin factor would give $hn/e=413.6$ T, which is the frequency of a fully spin-polarized gas of the same density.

Read backwards, $n=2eF/h$: each tesla of measured frequency stands for $4.836\times10^{10}\ \mathrm{cm^{-2}}$. Neither the mass nor the sample dimensions are needed.

### (b) Energies, filled levels and maxima

At zero field the electrons fill a circle of radius $k_F$. Each spin has one state per $(2\pi)^2$ of wavevector area and unit sample area, so

$$n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n}=0.793\ \mathrm{nm^{-1}}.$$

The Fermi energy, measured from the subband bottom, is

$$E_F=\frac{\hbar^2k_F^2}{2m^*}=\frac{\pi\hbar^2n}{m^*}=108.8\ \mathrm{meV}.$$

At 10 T the level spacing is $\hbar\omega_c=5.262$ meV. The ratio of the two energies is

$$\frac{E_F}{\hbar\omega_c}=\frac{\pi\hbar^2n}{m^*}\,\frac{m^*}{\hbar eB}=\frac{\pi\hbar n}{eB}=\frac{hn}{2eB}=\frac FB.$$

Numerically, $108.8/5.262=20.68$ and $206.78/10=20.68$. Twenty spin-degenerate levels are full and the next is about two-thirds full, if broadening is ignored. A heavier mass lowers both energies by the same factor and leaves the ratio alone.

For Gaussian broadening, the density of states is largest when $\mu$ is at the centre of a level. That level is then half full. Whatever is missing from the levels below is balanced by the tails of those above, so $\nu=j+\frac12$. The maxima lie at

$$\frac FB=j+\frac12,\qquad B_j=\frac{F}{j+1/2}.$$

Between 14 T and 6 T, $F/B$ runs from 14.77 to 34.46. This range is 19.7 periods long and contains the half-integers 15.5 to 33.5, which are 19 maxima.

**A simulated sweep.** The frequency can be recovered without assuming it. Levels $E_j$ with Gaussian broadening were summed at 2 K, and the chemical potential was solved at each field so that the density stayed fixed. The 19 maxima found between 6 and 14 T, fitted by a straight line in $1/B$ against their index, give $F=206.76$ T. The line has an index offset of 0.493, against the expected 0.5.

A Fourier spectrum of the same signal peaks at 206.8 T. Changing the mass to $0.15\,m_e$, with density and scattering time held fixed, leaves the peak there. Halving the density with the original mass moves it to 103.4 T.

### (c) Spin splitting, disorder and temperature

The following factors describe the fundamental at fixed $\mu$. At fixed density, $\mu$ itself oscillates slightly; this corrects the amplitudes at higher order but preserves the period found above.

**Spin splitting.** Let the splitting be $r\hbar\omega_c$, with $r$ independent of field. Each spin contributes a cosine, displaced by half the splitting:

$$\cos2\pi\!\left(u-\tfrac r2\right)+\cos2\pi\!\left(u+\tfrac r2\right)=2\cos(\pi r)\cos(2\pi u).$$

The amplitude is multiplied by $\cos(\pi r)$; the frequency is unchanged. For Zeeman splitting, with $\mu_B=e\hbar/(2m_e)$,

$$r=\frac{g_s\mu_BB}{\hbar eB/m^*}=\frac{g_sm^*}{2m_e}.$$

With $g_s=2$ this is $r=0.22$, and the factor is 0.771. In the sweep, the spectral peak stays at 206.8 T and its height falls to 0.782 of its value without splitting. The small difference comes from the oscillation of $\mu$: with $\mu$ held fixed instead of the density, the ratio is 0.771.

At $r=\frac12$ the factor vanishes, because the two spin ladders interleave evenly. The sweep then has its leading peak at 413.6 T, twice $F$. Reading this peak with $n=2eF/h$ would double the density, so the formula requires that the peak used is the fundamental.

**Disorder.** Let $P(v)$ be the normalized shape of a broadened level, with $v$ its energy offset in units of $\hbar\omega_c$. The first Fourier coefficient of the periodic sum over levels is

$$\int_{-\infty}^{\infty}P(v)\,e^{-2\pi i(v+1/2)}dv=-\int_{-\infty}^{\infty}P(v)\,e^{-2\pi iv}dv,$$

since the integrals over successive periods join into one over the whole line. For a Gaussian of standard deviation $\sigma$ in energy, the last integral is $\exp[-2\pi^2\sigma^2/(\hbar\omega_c)^2]$. The sweep uses a width that grows as $\sqrt B$,

$$\sigma^2=\frac{\hbar\omega_c}{2\pi}\frac{\hbar}{\tau_q},$$

where $\tau_q$ is the quantum scattering time. Inserting it gives

$$R_D=\exp\!\left(-\frac{\pi}{\omega_c\tau_q}\right)=\exp\!\left(-\frac{\pi}{\mu_qB}\right),\qquad \mu_q=\frac{e\tau_q}{m^*}.$$

For $\mu_q=2000\ \mathrm{cm^2/Vs}=0.2\ \mathrm{m^2/Vs}$ and $B=10$ T, the product $\mu_qB$ is 2 and $R_D=e^{-\pi/2}=0.208$.

**Temperature.** The density of states is averaged over the derivative of the Fermi function. With $x=(E-\mu)/(k_BT)$ and $a=2\pi k_BT/(\hbar\omega_c)$, the factor is

$$R_T=\int_{-\infty}^{\infty}\frac{e^x}{(1+e^x)^2}\,e^{iax}dx.$$

The substitution $s=e^x/(1+e^x)$ gives $ds=e^x\,dx/(1+e^x)^2$ and $e^x=s/(1-s)$. Hence

$$R_T=\int_0^1s^{ia}(1-s)^{-ia}ds=\Gamma(1+ia)\,\Gamma(1-ia)=\frac{\pi a}{\sinh\pi a}.$$

The second equality is the beta integral, whose denominator is $\Gamma(2)=1$; the third is the reflection formula of the gamma function. With $X=\pi a$,

$$R_T=\frac{X}{\sinh X},\qquad X=\frac{2\pi^2k_BT}{\hbar\omega_c}.$$

At 10 T this is 0.934 at 2 K and $1.5\times10^{-40}$ at 300 K. The formula for $F$ still exists at room temperature, but there is no oscillation to which it could be applied.

### (d) Is there one subband?

The second subband stays empty at low temperature if its bottom lies above the chemical potential:

$$E_2-E_1>E_F=108.8\ \mathrm{meV}.$$

The density alone does not decide this. The spacing also depends on the residual electric field, which persists in the channel beyond the electron gas and pushes electrons towards the barrier.

A Hartree calculation sizes the effect. It uses a hard wall at the interface, a GaN region 30 nm deep and relative permittivity 10.4, and omits exchange and penetration into the barrier. With all electrons placed in the first subband, it gives:

- At 0.02 MV/cm, the spacing is 62.5 meV. This is below $E_F$, so the assumed filling is inconsistent.
- At 0.50 MV/cm, the spacing is 172 meV, and one subband is consistent.
- The two energies become equal at about 0.17 MV/cm.

When the subbands are filled consistently at the weaker field, the first holds $n_1=9.23\times10^{12}\ \mathrm{cm^{-2}}$ and the second $n_2=7.7\times10^{11}\ \mathrm{cm^{-2}}$. If the subbands are quantized independently, each has its own frequency:

$$F_1=\frac{hn_1}{2e}=190.9\ \mathrm{T},\qquad F_2=\frac{hn_2}{2e}\approx16\ \mathrm{T}.$$

The last digits depend on the 0.1 nm mesh: a finer mesh gives $n_2=7.6\times10^{11}\ \mathrm{cm^{-2}}$ and $F_1=191.0$ T, while a deeper GaN region changes nothing. The main frequency is about 8% below the single-subband value. Interpreting $F_1$ as the total density would miss the electrons in the second subband. The sum $F_1+F_2$ still gives the total, because $n_1+n_2=n$. Between 6 and 14 T, however, the second subband holds only about 1 to 2.6 levels and completes 1.5 periods. The assumption of many filled levels fails for it, and $F_2$ can be read only roughly.

A Hall measurement offers a comparison. For one type of carrier the classical Hall resistance is $B/(ne)$, or 624 Ω at 10 T. If the density obtained from it clearly exceeds $2eF/h$, a second subband or a parallel conducting layer is a possible cause. At low field, agreement does not exclude a second subband, because with two kinds of carrier the Hall density also depends on their mobilities. When mobility times field is well above one for both kinds, the classical Hall density tends to $n_1+n_2$, and the comparison becomes a sharper test.

**Comparison with real devices.** A sheet density near $10^{13}\ \mathrm{cm^{-2}}$ is typical of nitride high-electron-mobility transistors. The mass and the quantum mobility are rough typical values. The assumption most at risk is the single subband: the weak field is a rough stand-in for a thick GaN buffer, the strong one for a channel with a back barrier. The 8% shift and the threshold field belong to this Hartree model. Adding exchange and correlation in the local-density approximation raises the weak-field spacing to about 87 meV, lowers the threshold to about 0.09 MV/cm and reduces the shift to 4 to 5%. A finite barrier of 0.45 eV changes these values much less.

Two other corrections are smaller for these numbers:

- **Tilt.** The orbital motion responds to the normal component $B\cos\theta$, so the frequency in the total field is $F/\cos\theta$. A tilt of 5° gives 207.6 T, an increase of 0.4%.
- **Rashba coupling.** With Zeeman splitting left out, the two branches obey $\hbar^2k^2/(2m^*)\pm\alpha k=E_F$. Subtracting the two equations gives a difference of radii $2m^*\alpha/\hbar^2$, while their sum is close to $2k_F$. Each circle holds $k^2/(4\pi)$ electrons per area and has frequency $\hbar k^2/(2e)$, so
$$\Delta F\approx\frac{\hbar}{2e}\,\frac{4m^*\alpha k_F}{\hbar^2}=\frac{2m^*\alpha k_F}{\hbar e}.$$
For a rough $\alpha=0.6$ meV nm this is 1.8 T. This value holds only when the Landau spacing is well below the branch splitting $2\alpha k_F=0.95$ meV, which means fields well below 2 T, where the quantum mobility used here leaves no visible oscillation ($R_D\approx10^{-7}$ at 1 T). At higher field the difference shrinks by the factor $2\alpha k_F/\sqrt{(2\alpha k_F)^2+(\hbar\omega_c)^2}$, to about 0.3 T near 10 T. The sweep from 6 to 14 T lies in this high-field range. It also resolves only about $1/(1/6-1/14)=10.5$ T, so it would show one peak in any case. The mean of the two frequencies remains $hn/(2e)$, since the two populations add up to $n$.

The numerical output below lists the values used here.

## Table of computed values

```
Sheet density: 1.0e+13 cm^-2 = 1.0e+17 m^-2
h: 6.626070e-34 J s;  e: 1.602177e-19 C
h/(2e): 2.06783e-15 Wb
SdH frequency F: 206.78 T
Period 1/F: 0.004836 1/T
Wrong answer without spin factor: 413.6 T
Density per tesla of F: 4.8360e+10 cm^-2
Torus, 3 flux quanta, states below gaps: [3 6 9]
Torus, 5 flux quanta, states below gaps: [ 5 10 15]
Mass: 0.22 m_e;  g factor: 2.0
Quantum mobility: 2000 cm2/Vs
Transport mobility: 10000 cm2/Vs
Temperature: 2.0 K; sweep 6.0 to 14.0 T
Fermi wavenumber: 0.7927 1/nm
Fermi energy: 108.8 meV
Landau spacing at 10.0 T: 5.262 meV
States per level with spin, 10.0 T: 4.836e+11 cm^-2
Filled spin-degenerate levels at 10.0 T: 20.68
Hall resistance at 10.0 T: 624.2 ohm
w_c tau (transport) at 10.0 T: 10.0
Oscillations in sweep: 19.7
Maxima found: 19
F from maxima: 206.76 T; index offset 0.493
F from spectrum: 206.8 T
F from spectrum, mass 0.15 m_e: 206.8 T
F from spectrum, half density: 103.4 T
Spin splitting / Landau spacing: 0.220
F with this spin splitting: 206.8 T
Spin amplitude factor: 0.771; sweep 0.782
Leading frequency at splitting ratio 1/2: 413.6 T
Disorder factor at 10.0 T: 0.208
Thermal factor, 2 K, 10.0 T: 0.934
Thermal factor, 300 K, 10.0 T: 1.5e-40
Relative permittivity: 10.4
Weak residual field: 0.02 MV/cm
  subband spacing, one subband forced: 62.5 meV
Strong residual field: 0.50 MV/cm
  subband spacing, one subband: 172.2 meV
Field needed for a single subband: 0.167 MV/cm
Weak field, first subband: 9.234e+12 cm^-2
Weak field, second subband: 7.657e+11 cm^-2
Weak field, higher subbands: 0.000e+00 cm^-2
Weak field, first-subband frequency: 190.9 T
Rashba coefficient: 0.60 meV nm
Rashba splitting at Fermi level: 0.95 meV
Rashba frequency splitting: 1.81 T
Frequency resolution of sweep: 10.5 T
F at 5.0 degree tilt: 207.57 T
```
